# Half the activation energy: etch per cycle under parabolic fluorination: test program

```python
# Result under test: in thermal atomic layer etching with parabolic fluorination
# x^2 = kp*t and complete removal of the fluoride, the etch per cycle x/R has
# an apparent activation energy equal to half that of kp.
# x: fluoride thickness (nm), kp: parabolic constant (nm^2/s), t: exposure (s),
# R: fluoride volume per oxide volume consumed, A: reaction length (nm) in
# dx/dt = kp/(2x+A), x0: fluoride formed at once at the start of exposure (nm),
# Ep, El: activation energies (eV) of kp and of the linear constant kp/A.
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp

KB = constants.k / constants.e            # eV/K
T_REF, T_LOW, T_HIGH = 560.0, 520.0, 600.0
KP_REF, EXPOSURE = 0.01, 30.0
E_DIFF, H_SOL = 0.90, -0.30               # diffusion barrier, solution enthalpy
EP, EL = 0.60, 0.90
A_REF = 0.05
SOL_REF = 0.01                            # mobile / bound fluorine at surface
SEED = 0.02                               # starting film of diffusion run, nm
M_AL, M_O, M_F, M_H = 26.982, 15.999, 18.998, 1.008   # g/mol
RHO_OXIDE, RHO_FLUORIDE = 3.0, 2.9        # g/cm^3, rough film values
M_OXIDE, M_FLUORIDE = 2 * M_AL + 3 * M_O, M_AL + 3 * M_F
R = 2 * (M_FLUORIDE / RHO_FLUORIDE) / (M_OXIDE / RHO_OXIDE)
VOL_UNIT = M_FLUORIDE / RHO_FLUORIDE / constants.N_A * 1e21   # nm^3 per AlF3
MONOLAYER = VOL_UNIT ** (1 / 3)
N_BOUND = 3 / VOL_UNIT                    # bound F per nm^3


def arrhenius(ref, energy, T):
    return ref * np.exp(-energy / KB * (1 / T - 1 / T_REF))


def grow(start, T, t=EXPOSURE, a_ref=0.0, power=0):
    """Fluoride thickness after exposure, by numerical integration."""
    kp = arrhenius(KP_REF, EP, T) * (T / T_REF) ** power
    A = arrhenius(a_ref, EP - EL, T)
    if a_ref == 0:
        start = max(start, 1e-5)          # avoids the infinite initial rate
    sol = solve_ivp(lambda s, x: kp / (2 * x + A), (0, t), [start],
                    method="DOP853", rtol=1e-10, atol=1e-13)
    assert sol.success
    return sol.y[0, -1]


def slope(func, T=T_REF):
    """Local apparent activation energy in eV, by central difference."""
    beta, d = 1 / (KB * T), 2e-3
    hot, cold = 1 / (KB * beta * (1 - d)), 1 / (KB * beta * (1 + d))
    return np.log(func(hot) / func(cold)) / (2 * d * beta)


def energy_formula(x, x0, A):
    return (x - x0) * ((x + x0) * EP + A * EL) / (x * (2 * x + A))


def diffusion_film(T, pressure_factor=1.0, A=0.0, n=31):
    """Moving-boundary diffusion of mobile fluorine, not quasi-steady."""
    D = arrhenius(KP_REF / (2 * SOL_REF), E_DIFF, T)
    s = arrhenius(SOL_REF, H_SOL, T) * pressure_factor
    xi = np.linspace(0, 1, n)
    h = xi[1]

    def rhs(time, y):
        x = y[-1]
        u = np.empty(n)
        u[0], u[1:-1] = s, y[:-1]
        u[-1] = 0.0 if A == 0 else (4*u[-2] - u[-3]) / (3 + 4*h*x/A)
        rate = -D * (3*u[-1] - 4*u[-2] + u[-3]) / (2*h*x)
        curv = (u[2:] - 2*u[1:-1] + u[:-2]) / h**2
        grad = (u[2:] - u[:-2]) / (2*h)
        return np.append(D*curv/x**2 + xi[1:-1]*rate/x*grad, rate)

    y0 = np.append(s * (1 - xi[1:-1]), SEED)
    sol = solve_ivp(rhs, (0, EXPOSURE), y0, method="BDF",
                    rtol=1e-7, atol=1e-10)
    assert sol.success
    return sol.y[-1, -1]


def cycled_epc(T, removed, cycles=25):
    """Oxide lost in the last of many simulated cycles."""
    residue = 0.0
    for _ in range(cycles):
        film = grow(residue, T)
        gained = film - residue
        residue = film - removed(film, T)
    return gained / R


# Volume ratio: mass change from thicknesses against F gained minus O lost
x_ref = grow(0, T_REF)
mass_by_thickness = RHO_FLUORIDE * x_ref - RHO_OXIDE * x_ref / R
mol_al = RHO_FLUORIDE * x_ref / M_FLUORIDE
assert abs(mass_by_thickness - mol_al * (3*M_F - 1.5*M_O)) < 1e-9

# Parabolic law, its pressure dependence and its energy from full diffusion;
# tolerances cover stored mobile fluorine and the thin starting film
pde_ref = diffusion_film(T_REF)
pde_low, pde_high = diffusion_film(T_LOW), diffusion_film(T_HIGH)
assert abs(pde_ref / np.sqrt(KP_REF * EXPOSURE) - 1) < 0.005
pressure_ratio = diffusion_film(T_REF, 2.0) / pde_ref
assert abs(pressure_ratio - np.sqrt(2)) < 0.01
span = (1 / T_LOW - 1 / T_HIGH) / KB
pde_energy = np.log(pde_high / pde_low) / span
assert abs(pde_energy - (E_DIFF + H_SOL) / 2) < 0.002

# Mixed diffusion and reaction: x^2 + A*x must rise by kp*t from its value
# for the starting film, up to terms of the order of the mobile fraction
A_MIXED = 0.5
pde_mixed = diffusion_film(T_REF, A=A_MIXED)
rise = pde_mixed**2 + A_MIXED*pde_mixed - SEED**2 - A_MIXED*SEED
mixed_ratio = rise / (KP_REF * EXPOSURE)
assert abs(mixed_ratio - 1) < 0.015

# Main result from simulated cycles with complete removal
e_complete = slope(lambda T: cycled_epc(T, lambda film, T: film, 3))
assert abs(e_complete - EP / 2) < 1e-4

# General energy formula with initial layer and interface reaction
for x0 in (0.0, MONOLAYER):
    for a in (0.05, 0.5, 20.0):
        numeric = slope(lambda T: grow(x0, T, a_ref=a))
        assert abs(numeric - energy_formula(grow(x0, T_REF, a_ref=a), x0, a)) < 1e-4
e_linear = slope(lambda T: grow(0, T, a_ref=20.0))
assert abs(e_linear - EL) < 0.002

# Incomplete removal: fixed fraction, varying fraction, limited amount
F_REF, E_F, CAP, E_CAP = 0.10, 0.50, 0.30, 0.45
e_fixed = slope(lambda T: cycled_epc(T, lambda f, T: (1 - F_REF) * f))
assert abs(e_fixed - EP / 2) < 1e-4
epc_fixed = cycled_epc(T_REF, lambda f, T: (1 - F_REF) * f)
assert abs(epc_fixed*R - np.sqrt(KP_REF*EXPOSURE*(1-F_REF)/(1+F_REF))) < 1e-6
e_vary = slope(lambda T: cycled_epc(
    T, lambda f, T: (1 - arrhenius(F_REF, -E_F, T)) * f))
assert abs(e_vary - EP/2 - F_REF*E_F/(1 - F_REF**2)) < 1e-4


def limited(cap):
    return lambda film, T: min(film, arrhenius(cap, E_CAP, T))


e_cap = slope(lambda T: cycled_epc(T, limited(CAP)))
assert abs(e_cap - E_CAP) < 1e-4
epc_cap = cycled_epc(T_REF, limited(CAP))
assert abs(epc_cap - CAP / R) < 1e-6
assert abs(slope(lambda T: cycled_epc(T, limited(0.8), 5)) - EP / 2) < 1e-4

# Temperature-dependent prefactor
e_power = slope(lambda T: grow(0, T, power=1))
assert abs(e_power - EP/2 - KB*T_REF/2) < 1e-4

# Fast first monolayer, exposure that makes its effect ten per cent, diagnostic
e_mono = slope(lambda T: grow(MONOLAYER, T))
x_mono = grow(MONOLAYER, T_REF)
assert abs(e_mono - energy_formula(x_mono, MONOLAYER, 0)) < 1e-4
t_ten = 9 * MONOLAYER**2 / KP_REF
e_ten = slope(lambda T: grow(MONOLAYER, T, t=t_ten))
assert abs(e_ten - 0.9 * EP / 2) < 1e-4
e_diag = slope(lambda T: grow(MONOLAYER, T, t=2*EXPOSURE)**2
               - grow(MONOLAYER, T)**2)
assert abs(e_diag - EP) < 1e-4

e_react = slope(lambda T: grow(0, T, a_ref=A_REF))
e_both = slope(lambda T: grow(MONOLAYER, T, a_ref=A_REF))
temps = np.linspace(T_LOW, T_HIGH, 5)


def fitted(x0, a):
    logs = [np.log(grow(x0, T, a_ref=a) / R) for T in temps]
    return np.polyfit(-1 / (KB * temps), logs, 1)[0]


fit_ideal, fit_both = fitted(0, 0), fitted(MONOLAYER, A_REF)
assert abs(fit_ideal - EP / 2) < 1e-4
mass_hf = (M_H + M_F) * 1e-3 / constants.N_A
arrival = constants.torr / np.sqrt(
    2 * np.pi * mass_hf * constants.k * T_REF) * 1e-18
uptake = N_BOUND * x_ref / EXPOSURE
assert uptake < 1e-3 * arrival

print(f"Chosen kp at {T_REF:.0f} K: {KP_REF} nm^2/s; exposure {EXPOSURE:.0f} s")
print(f"Chosen Ep {EP:.2f} eV = diffusion {E_DIFF:.2f} + solution {H_SOL:.2f} eV")
print(f"Densities: oxide {RHO_OXIDE}, fluoride {RHO_FLUORIDE} g/cm^3")
print(f"Molar masses: Al2O3 {M_OXIDE:.2f}, AlF3 {M_FLUORIDE:.2f} g/mol")
print(f"Volume ratio R: {R:.3f}")
print(f"Bound fluorine N: {N_BOUND:.1f} per nm^3")
for T in (T_LOW, T_REF, T_HIGH):
    x = grow(0, T)
    print(f"T {T:.0f} K: kp {arrhenius(KP_REF, EP, T):.5f} nm^2/s, "
          f"x {x:.3f} nm, EPC {x/R:.3f} nm")
print(f"kp ratio 600 K/520 K: {arrhenius(1, EP, T_HIGH)/arrhenius(1, EP, T_LOW):.3f}")
print(f"EPC ratio 600 K/520 K: {grow(0, T_HIGH)/grow(0, T_LOW):.3f}")
print(f"1/(kB T) difference 520 K to 600 K: {span:.4f} 1/eV")
print(f"Apparent energy, simulated complete removal: {e_complete:.4f} eV")
print(f"Arrhenius fit of ideal EPC, 520-600 K: {fit_ideal:.4f} eV")
print(f"Full diffusion simulation: starting film {SEED} nm")
print(f"Full diffusion simulation: x at 560 K {pde_ref:.4f} nm")
print(f"Full diffusion simulation: apparent energy {pde_energy:.4f} eV")
print(f"Chosen mobile/bound fluorine at surface, 560 K: {SOL_REF}")
print(f"Full diffusion: EPC factor for doubled pressure {pressure_ratio:.4f}")
print(f"Full diffusion, A {A_MIXED} nm: rise of x^2+A*x over kp*t {mixed_ratio:.4f}")
print("Neglected effects, local apparent energy at 560 K:")
print(f"  fast monolayer x0 {MONOLAYER:.3f} nm: {e_mono:.4f} eV, x {x_mono:.3f} nm")
for T in (T_LOW, T_HIGH):
    e_local = slope(lambda q: grow(MONOLAYER, q), T)
    print(f"  same monolayer at {T:.0f} K: {e_local:.4f} eV")
print(f"  reaction length A {A_REF} nm, El {EL:.2f} eV: {e_react:.4f} eV")
print(f"  monolayer and reaction together: {e_both:.4f} eV")
print(f"  Arrhenius fit with both, 520-600 K: {fit_both:.4f} eV")
print(f"  reaction-limited case A 20 nm: {e_linear:.4f} eV")
print(f"  prefactor proportional to T: {e_power:.4f} eV")
print(f"  constant residue fraction {F_REF:.2f}: {e_fixed:.4f} eV, EPC {epc_fixed:.3f} nm")
print(f"  residue fraction varying with energy {E_F:.2f} eV: {e_vary:.4f} eV")
print(f"  removal limited to {CAP:.2f} nm, energy {E_CAP:.2f} eV: {e_cap:.4f} eV")
print(f"  EPC in that removal-limited case: {epc_cap:.3f} nm")
print(f"Exposure for 10% monolayer correction at 560 K: {t_ten:.0f} s")
print(f"  film {grow(MONOLAYER, T_REF, t=t_ten):.3f} nm, apparent energy {e_ten:.4f} eV")
print(f"Energy of EPC^2 difference, 60 s minus 30 s, with x0: {e_diag:.4f} eV")
print(f"HF arrival at 1 Torr, 560 K: {arrival:.2e} per nm^2 s")
print(f"Mean fluorine uptake at 560 K: {uptake:.2f} per nm^2 s")
print("verified")
```

Output:

```
Chosen kp at 560 K: 0.01 nm^2/s; exposure 30 s
Chosen Ep 0.60 eV = diffusion 0.90 + solution -0.30 eV
Densities: oxide 3.0, fluoride 2.9 g/cm^3
Molar masses: Al2O3 101.96, AlF3 83.98 g/mol
Volume ratio R: 1.704
Bound fluorine N: 62.4 per nm^3
T 520 K: kp 0.00384 nm^2/s, x 0.340 nm, EPC 0.199 nm
T 560 K: kp 0.01000 nm^2/s, x 0.548 nm, EPC 0.321 nm
T 600 K: kp 0.02291 nm^2/s, x 0.829 nm, EPC 0.486 nm
kp ratio 600 K/520 K: 5.961
EPC ratio 600 K/520 K: 2.442
1/(kB T) difference 520 K to 600 K: 2.9755 1/eV
Apparent energy, simulated complete removal: 0.3000 eV
Arrhenius fit of ideal EPC, 520-600 K: 0.3000 eV
Full diffusion simulation: starting film 0.02 nm
Full diffusion simulation: x at 560 K 0.5472 nm
Full diffusion simulation: apparent energy 0.3000 eV
Chosen mobile/bound fluorine at surface, 560 K: 0.01
Full diffusion: EPC factor for doubled pressure 1.4114
Full diffusion, A 0.5 nm: rise of x^2+A*x over kp*t 0.9997
Neglected effects, local apparent energy at 560 K:
  fast monolayer x0 0.364 nm: 0.2082 eV, x 0.657 nm
  same monolayer at 520 K: 0.1397 eV
  same monolayer at 600 K: 0.2516 eV
  reaction length A 0.05 nm, El 0.90 eV: 0.3274 eV
  monolayer and reaction together: 0.2121 eV
  Arrhenius fit with both, 520-600 K: 0.2049 eV
  reaction-limited case A 20 nm: 0.8991 eV
  prefactor proportional to T: 0.3241 eV
  constant residue fraction 0.10: 0.3000 eV, EPC 0.291 nm
  residue fraction varying with energy 0.50 eV: 0.3505 eV
  removal limited to 0.30 nm, energy 0.45 eV: 0.4500 eV
  EPC in that removal-limited case: 0.176 nm
Exposure for 10% monolayer correction at 560 K: 119 s
  film 1.150 nm, apparent energy 0.2700 eV
Energy of EPC^2 difference, 60 s minus 30 s, with x0: 0.6000 eV
HF arrival at 1 Torr, 560 K: 3.32e+06 per nm^2 s
Mean fluorine uptake at 560 K: 1.14 per nm^2 s
verified
```
